# Finite-element eigenvalue errors: smooth potentials and the Coulomb cusp: a program that tests the result

```python
"""
Finite-element eigenvalue errors for smooth potentials and for a Coulomb cusp.

Result under test (Hartree atomic units, H = -1/2 Laplacian + V):
  * conforming elements of degree p give eigenvalues from above, with error
    of order h^(2p) when the eigenfunction is smooth;
  * a nucleus at a vertex of a 3D brick mesh limits the error to order h^3
    for p >= 2 (order h^2 for p = 1) under uniform refinement;
  * edges x_i = L (i/N)^g with g > 2p/3 restore the order N^(-2p).
Symbols: p degree, h element width at the origin, m number of parts into
which each coarse element is divided, N elements per half axis, g grading
exponent, a softening length, kappa_p least squared gradient misfit of r
by a polynomial of degree p per coordinate on the unit corner cube.
"""
import math
import numpy as np
import sympy as sp
from scipy.linalg import eigh, null_space
from scipy.constants import physical_constants

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
EXACT = -0.5
WALL = 15.0
COARSE = np.array([0, 0.5, 1, 1.75, 2.75, 4.25, 6.5, 10, WALL])


def tables(edges, p, cusp=False, n_gauss=6):
    """Quadrature points, weights, and basis values and slopes in 1D.

    Quadrature pieces are subdivided geometrically toward the origin
    when cusp is True; this does not change the finite-element space.
    """
    coef = np.linalg.inv(np.vander(np.linspace(0, 1, p + 1), increasing=True))
    g, gw = np.polynomial.legendre.leggauss(n_gauss)
    total = p * (len(edges) - 1) + 1
    xs, ws, values, slopes = [], [], [], []
    for e, (left, right) in enumerate(zip(edges[:-1], edges[1:])):
        if left == 0:
            cuts = np.array([0.0, right])
            if cusp:
                k = max(1, math.ceil(math.log2(right / 1e-3)))
                cuts = np.concatenate(
                    ([0.0], np.geomspace(right / 2**k, right, k + 1)))
        else:
            k = max(1, math.ceil(math.log2(right / left) - 1e-9))
            cuts = np.geomspace(left, right, k + 1)
        for lo, hi in zip(cuts[:-1], cuts[1:]):
            x = lo + (hi - lo) * (g + 1) / 2
            powers = np.vander((x - left) / (right - left), p + 1,
                               increasing=True)
            dpowers = np.zeros_like(powers)
            dpowers[:, 1:] = powers[:, :-1] * np.arange(1, p + 1)
            b = np.zeros((n_gauss, total))
            d = np.zeros((n_gauss, total))
            cols = slice(e * p, e * p + p + 1)
            b[:, cols] = powers @ coef
            d[:, cols] = dpowers @ coef / (right - left)
            xs.append(x)
            ws.append(gw * (hi - lo) / 2)
            values.append(b)
            slopes.append(d)
    return (np.concatenate(xs), np.concatenate(ws),
            np.vstack(values), np.vstack(slopes))


def gram(a, weight):
    return a.T @ (weight[:, None] * a)


def radius_and_weight(x, w):
    r = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2 + x**2)
    return r, w[:, None, None] * w[None, :, None] * w


def transform(c, matrix):
    """Apply one matrix along each of the three axes."""
    for _ in range(3):
        c = np.tensordot(c, matrix, axes=(0, 1))
    return c


def corner_correction(edge, p):
    """Fine minus plain quadrature of -1/r between corner-brick functions."""
    total = 0.0
    for sign, fine in ((1, True), (-1, False)):
        x, w, b, _ = tables(np.array([0.0, edge]), p, fine, n_gauss=5)
        r, www = radius_and_weight(x, w)
        pairs = (b[:, :, None] * b[:, None, :]).reshape(len(x), -1)
        total = total + sign * transform(-www / r, pairs.T)
    n = p + 1
    return (total.reshape((n,) * 6).transpose(0, 2, 4, 1, 3, 5)
            .reshape(n**3, n**3))


def ground_energy(edges, p, potential, cusp):
    """Lowest even state in a cube, from one octant, by Davidson iteration."""
    x, w, b, d = tables(edges, p, n_gauss=5 if cusp else 6)
    b, d = b[:, :-1], d[:, :-1]
    lam, modes = eigh(gram(d, w), gram(b, w))
    q = b @ modes
    corner = modes[:p + 1]
    correction = corner_correction(edges[1], p) if cusp else None
    kinetic = 0.5 * (lam[:, None, None] + lam[None, :, None] + lam)
    r, www = radius_and_weight(x, w)
    weighted_v = potential(r) * www

    def hamiltonian(c):
        out = kinetic * c + transform(weighted_v * transform(c, q), q.T)
        if cusp:
            local = transform(c, corner)
            image = (correction @ local.ravel()).reshape(local.shape)
            out = out + transform(image, corner.T)
        return out

    v = transform(np.exp(-r) * www, q.T)
    basis, images = [], []
    for _ in range(30):
        for _ in range(2):
            for old in basis:
                v = v - np.vdot(old, v) * old
        v = v / np.linalg.norm(v)
        basis.append(v)
        images.append(hamiltonian(v))
        small = np.array([[np.vdot(s, t) for t in images] for s in basis])
        values, vectors = np.linalg.eigh((small + small.T) / 2)
        energy = values[0]
        residual = sum(c * (t - energy * s)
                       for c, s, t in zip(vectors[:, 0], basis, images))
        v = residual / (kinetic + 0.5)
        if np.vdot(residual, v) < 1e-10:
            return energy
    raise RuntimeError("eigenvalue iteration did not converge")


def coulomb(r):
    return -1 / r


def soft(r, a=1.0):
    s = np.sqrt(r * r + a * a)
    return -1 / s - a * a / (2 * s**2) - a * a / (2 * s**3)


def refine(m):
    n = len(COARSE) - 1
    return np.interp(np.arange(n * m + 1) / m, np.arange(n + 1), COARSE)


def order(errors, sizes):
    """Observed order from the last two meshes; sizes count subdivisions."""
    return math.log(errors[-2] / errors[-1]) / math.log(sizes[-1] / sizes[-2])


# The softened family has the stated eigenfunction and energy for every a.
rs, az = sp.symbols("r a", positive=True)
ss = sp.sqrt(rs**2 + az**2)
psi = sp.exp(-ss)
v_sym = -1 / ss - az**2 / (2 * ss**2) - az**2 / (2 * ss**3)
defect = (-(sp.diff(psi, rs, 2) + 2 * sp.diff(psi, rs) / rs) / 2 / psi
          + v_sym + sp.Rational(1, 2))
assert sp.simplify(defect) == 0

# One-dimensional periodic cosine potential, reference from plane waves.
print("Units: energy in hartree, length in bohr, unless stated")
n1 = 32
h1 = 2 * math.pi / n1
wave = np.arange(-20, 21)
plane = np.diag(wave**2 / 2.0) + 0.5 * (np.eye(41, k=1) + np.eye(41, k=-1))
e_ref, c_ref = np.linalg.eigh(plane)
print(f"1D V=cos(x): period {2*math.pi:.5f} bohr, N={n1}, h={h1:.5f} bohr")
print("1D reference energies (hartree):",
      " ".join(f"{e:.8f}" for e in e_ref[:3]))
for p in (1, 2, 3):
    found = {}
    for n in (n1 // 2, n1):
        x, w, b, d = tables(np.linspace(0, 2 * math.pi, n + 1), p)
        for t in (b, d):
            t[:, 0] += t[:, -1]
        b, d = b[:, :-1], d[:, :-1]
        found[n] = eigh(0.5 * gram(d, w) + gram(b, w * np.cos(x)),
                        gram(b, w), eigvals_only=True)[:3] - e_ref[:3]
    derivative = (np.abs(wave[:, None])**(2.0 * p + 2)
                  * c_ref[:, :3]**2).sum(axis=0)
    predicted = (0.5 * (math.factorial(p) / math.factorial(2 * p))**2
                 / (2 * p + 1) * h1**(2 * p) * derivative)
    ratio = found[n1] / predicted
    rates = np.log2(found[n1 // 2] / found[n1])
    assert np.all(found[n1] > 0) and np.all(found[n1 // 2] > 0)
    assert np.all(np.abs(ratio - 1) < 0.05), ratio
    assert np.all(np.abs(rates - 2 * p) < 0.3), rates
    print(f"1D p={p}: ground error {found[n1][0]:.3e} hartree; "
          "error/predicted, 3 states:", " ".join(f"{t:.4f}" for t in ratio))
    print(f"1D p={p}: observed orders, 3 states:",
          " ".join(f"{t:.3f}" for t in rates))

# Radial hydrogen: the reduced radial function is smooth up to the nucleus.
radial_wall = 20.0
for p in (1, 2, 3):
    errors = []
    for n in (80, 160):
        x, w, b, d = tables(np.linspace(0, radial_wall, n + 1), p)
        b, d = b[:, 1:-1], d[:, 1:-1]
        errors.append(eigh(0.5 * gram(d, w) - gram(b, w / x), gram(b, w),
                           eigvals_only=True)[0] - EXACT)
    rate = order(errors, (80, 160))
    assert min(errors) > 0 and abs(rate - 2 * p) < 0.3, (p, errors)
    print(f"Radial hydrogen p={p}, h={radial_wall/160:.3f} bohr: "
          f"error {errors[-1]:.3e} hartree, order {rate:.3f}")

# Coercivity of H - E against minus the Laplacian, orthogonal to 1s.
x, w, b, d = tables(np.linspace(0, WALL, 31), 3)
b, d = b[:, 1:-1], d[:, 1:-1]
coercive = 3 / 28
lowest = []
for l in (0, 1):
    laplace = gram(d, w) + l * (l + 1) * gram(b, w / x**2)
    shifted = 0.5 * laplace - gram(b, w / x) - EXACT * gram(b, w)
    if l == 0:
        z = null_space((b.T @ (w * x * np.exp(-x)))[None, :])
        laplace, shifted = z.T @ laplace @ z, z.T @ shifted @ z
    lowest.append(eigh(shifted, laplace, eigvals_only=True)[0])
assert min(lowest) >= coercive, lowest
print(f"Coercivity: bound {coercive:.4f}, computed minimum "
      f"s {lowest[0]:.4f}, p {lowest[1]:.4f} (no unit)")


def corner_misfit(p, h):
    """Least squared gradient misfit of exp(-r) on a corner cube, over h^3."""
    x, w, b, d = tables(np.array([0.0, 1.0]), p, cusp=True)
    r, www = radius_and_weight(x, w)
    slope = np.exp(-h * r)
    field = slope / r * www
    rhs = (np.einsum("abc,ai,bj,ck->ijk", field * x[:, None, None],
                     d, b, b, optimize=True)
           + np.einsum("abc,ai,bj,ck->ijk", field * x[None, :, None],
                       b, d, b, optimize=True)
           + np.einsum("abc,ai,bj,ck->ijk", field * x,
                       b, b, d, optimize=True)).ravel()
    k, m = gram(d, w), gram(b, w)
    stiff = (np.kron(np.kron(k, m), m) + np.kron(np.kron(m, k), m)
             + np.kron(np.kron(m, m), k))
    best = np.linalg.lstsq(stiff, rhs, rcond=1e-12)[0]
    return float((slope**2 * www).sum() - rhs @ best)


for p in (1, 2, 3):
    kappa = corner_misfit(p, 0.0)
    assert kappa > 1e-5
    assert abs(corner_misfit(p, 0.01) / kappa - 1) < 0.05
    print(f"Corner misfit kappa_{p} = {kappa:.5f} (no unit)")


def mean_inverse_radius(edges):
    """1s mean of 1/r with the quadrature used by the Coulomb solver."""
    total = 0.0
    for sign, part, fine in ((1, edges, False), (-1, edges[:2], False),
                             (1, edges[:2], True)):
        x, w, _, _ = tables(part, 1, fine, n_gauss=5)
        r, www = radius_and_weight(x, w)
        total += sign * 8 / math.pi * (np.exp(-2 * r) / r * www).sum()
    return total


counts = (8, 12, 16)


def graded(n, g):
    return WALL * (np.arange(n + 1) / n)**g


quad_defects = [abs(mean_inverse_radius(edges) - 1) for edges in
                (refine(3), graded(counts[-1], 2), graded(counts[-1], 3))]
assert max(quad_defects) < 3e-7, quad_defects
print(f"Largest quadrature defect of <1/r>: {max(quad_defects):.1e} 1/bohr")

# Three-dimensional bricks: smooth potential and Coulomb cusp.
print("Coarse edges (bohr):", " ".join(f"{t:g}" for t in COARSE))
print(f"Exact ground energy, both potentials: {EXACT:.1f} hartree")
uniform_error = {}
for name, potential, cusp, parts in (("Smooth a=1", soft, False, (1, 2)),
                                     ("Coulomb", coulomb, True, (1, 2, 3))):
    widths = ",".join(f"1/{2 * m}" for m in parts)
    assert all(abs(refine(m)[1] - 1 / (2 * m)) < 1e-12 for m in parts)
    for p in (1, 2, 3):
        errors = [ground_energy(refine(m), p, potential, cusp) - EXACT
                  for m in parts]
        rate = order(errors, parts)
        expected = min(2 * p, 3) if cusp else 2 * p
        assert min(errors) > 0, (name, p, errors)
        assert abs(rate - expected) < 0.5, (name, p, errors, rate)
        print(f"{name} p={p}, h={widths} bohr: errors",
              " ".join(f"{t:.3e}" for t in errors), "hartree")
        print(f"{name} p={p}: observed order {rate:.3f}")
        if cusp:
            uniform_error[p] = errors[parts.index(2)]
            bounds = [coercive * 8 / math.pi * (COARSE[1] / m)**3
                      * corner_misfit(p, COARSE[1] / m) for m in parts]
            assert all(e > t for e, t in zip(errors, bounds))
            print(f"Coulomb p={p}: lower bound at h=1/6 bohr "
                  f"{bounds[-1]:.3e} hartree")

# Grading toward the nucleus restores the full order.
assert len(refine(2)) - 1 == counts[-1]
for p in (2, 3):
    g = p
    assert g > 2 * p / 3
    errors = [ground_energy(graded(n, g), p, coulomb, True) - EXACT
              for n in counts]
    rate = order(errors, counts)
    assert min(errors) > 0, (p, errors)
    assert rate > 2 * p - 0.7, (p, errors, rate)
    assert errors[-1] < uniform_error[p], (p, errors, uniform_error)
    print(f"Graded p={p}, g={g}, N=8,12,16: errors",
          " ".join(f"{t:.3e}" for t in errors), "hartree")
    print(f"Graded p={p}: observed order in 1/N {rate:.3f}, first edge "
          f"at N={counts[-1]} {graded(counts[-1], g)[1]:.5f} bohr")
    print(f"p={p}, N={counts[-1]} in both: uniform refinement error "
          f"{uniform_error[p] * HARTREE_MEV:.4f} meV, graded error "
          f"{errors[-1] * HARTREE_MEV:.4f} meV")

print("finished without a failed check")
```

Output:

```
Units: energy in hartree, length in bohr, unless stated
1D V=cos(x): period 6.28319 bohr, N=32, h=0.19635 bohr
1D reference energies (hartree): -0.53506485 0.34336013 0.85363435
1D p=1: ground error 9.674e-04 hartree; error/predicted, 3 states: 0.9987 0.9954 0.9895
1D p=1: observed orders, 3 states: 1.994 1.980 1.955
1D p=2: ground error 1.435e-06 hartree; error/predicted, 3 states: 0.9958 0.9935 0.9922
1D p=2: observed orders, 3 states: 3.982 3.972 3.966
1D p=3: ground error 1.432e-09 hartree; error/predicted, 3 states: 0.9955 0.9943 0.9935
1D p=3: observed orders, 3 states: 5.981 5.975 5.972
Radial hydrogen p=1, h=0.125 bohr: error 3.131e-03 hartree, order 1.883
Radial hydrogen p=2, h=0.125 bohr: error 2.179e-06 hartree, order 3.961
Radial hydrogen p=3, h=0.125 bohr: error 4.701e-10 hartree, order 5.974
Coercivity: bound 0.1071, computed minimum s 0.2597, p 0.3751 (no unit)
Corner misfit kappa_1 = 0.15410 (no unit)
Corner misfit kappa_2 = 0.01212 (no unit)
Corner misfit kappa_3 = 0.00134 (no unit)
Largest quadrature defect of <1/r>: 2.1e-09 1/bohr
Coarse edges (bohr): 0 0.5 1 1.75 2.75 4.25 6.5 10 15
Exact ground energy, both potentials: -0.5 hartree
Smooth a=1 p=1, h=1/2,1/4 bohr: errors 1.135e-02 2.909e-03 hartree
Smooth a=1 p=1: observed order 1.964
Smooth a=1 p=2, h=1/2,1/4 bohr: errors 1.693e-04 1.156e-05 hartree
Smooth a=1 p=2: observed order 3.872
Smooth a=1 p=3, h=1/2,1/4 bohr: errors 2.478e-06 4.615e-08 hartree
Smooth a=1 p=3: observed order 5.746
Coulomb p=1, h=1/2,1/4,1/6 bohr: errors 2.268e-02 7.322e-03 3.549e-03 hartree
Coulomb p=1: observed order 1.786
Coulomb p=1: lower bound at h=1/6 bohr 1.303e-04 hartree
Coulomb p=2, h=1/2,1/4,1/6 bohr: errors 1.916e-03 2.774e-04 8.594e-05 hartree
Coulomb p=2: observed order 2.890
Coulomb p=2: lower bound at h=1/6 bohr 1.503e-05 hartree
Coulomb p=3, h=1/2,1/4,1/6 bohr: errors 2.127e-04 2.685e-05 7.985e-06 hartree
Coulomb p=3: observed order 2.991
Coulomb p=3: lower bound at h=1/6 bohr 1.698e-06 hartree
Graded p=2, g=2, N=8,12,16: errors 1.331e-03 3.080e-04 1.037e-04 hartree
Graded p=2: observed order in 1/N 3.785, first edge at N=16 0.05859 bohr
p=2, N=16 in both: uniform refinement error 7.5473 meV, graded error 2.8206 meV
Graded p=3, g=3, N=8,12,16: errors 3.581e-05 3.417e-06 6.252e-07 hartree
Graded p=3: observed order in 1/N 5.904, first edge at N=16 0.00366 bohr
p=3, N=16 in both: uniform refinement error 0.7306 meV, graded error 0.0170 meV
finished without a failed check
```
